# Indium fraction for lattice matching InGaAs to InP: verification in Python

```python
# Result under test: In(x)Ga(1-x)As fits InP at
#   x0 = (a_InP - a_GaAs) / (a_InAs - a_GaAs)      (Vegard's law)
# x: indium fraction of the cation sites; a: cubic lattice constant (nm).
# misfit f = (a_InP - a(x)) / a(x): in-plane strain of a coherent layer.
# An atomistic Keating model, which does not use Vegard's law, finds the
# matching fraction again by relaxing random alloy crystals.
import itertools
import numpy as np
from scipy.optimize import brentq, minimize

# Measured input data at 300 K, in nm
A_INAS, A_GAAS, A_INP = 0.60583, 0.56533, 0.58687


def matched_fraction(a_inas, a_gaas, a_inp):
    return (a_inp - a_gaas) / (a_inas - a_gaas)


def vegard(x):
    return x * A_INAS + (1 - x) * A_GAAS


def misfit(x):
    return (A_INP - vegard(x)) / vegard(x)


span = A_INAS - A_GAAS
x0 = matched_fraction(A_INAS, A_GAAS, A_INP)
assert A_GAAS < A_INP < A_INAS
assert abs(vegard(x0) - A_INP) < 1e-12

# Composition window for a permitted misfit: linear formula against roots
f_limit = 1e-3
window = f_limit * A_INP / span
x_tension = brentq(lambda x: misfit(x) - f_limit, 0, 1)
x_compression = brentq(lambda x: misfit(x) + f_limit, 0, 1)
assert x_tension < x0 < x_compression
# the neglected second-order term is of relative size f_limit
assert abs((x0 - x_tension) / window - 1) < 3 * f_limit
assert abs((x_compression - x0) / window - 1) < 3 * f_limit

# Errors of the input lattice constants: linear formula against all corners
a_error = 1e-4
dx_linear = 2 * a_error / span
dx_corners = max(
    abs(matched_fraction(A_INAS + s[0] * a_error, A_GAAS + s[1] * a_error,
                         A_INP + s[2] * a_error) - x0)
    for s in itertools.product((-1, 1), repeat=3))
assert abs(dx_corners / dx_linear - 1) < 0.02

# Thermal expansion, rough typical coefficients in 1/K
K_INAS, K_GAAS, K_INP = 4.5e-6, 5.7e-6, 4.6e-6
T_ROOM, T_GROWTH = 300.0, 900.0
dT = T_GROWTH - T_ROOM
hot_inas = A_INAS * (1 + K_INAS * dT)
hot_gaas = A_GAAS * (1 + K_GAAS * dT)
hot_inp = A_INP * (1 + K_INP * dT)
x_hot = matched_fraction(hot_inas, hot_gaas, hot_inp)
# alloy coefficient: each part is weighted by fraction times lattice constant
k_alloy = (x0 * A_INAS * K_INAS + (1 - x0) * A_GAAS * K_GAAS) / A_INP
dx_thermal = A_INP * (K_INP - k_alloy) * dT / span
# what remains is second order: the InAs-GaAs difference changes by under 1 %
assert abs((x_hot - x0) - dx_thermal) < 5e-5
hot_layer = x0 * hot_inas + (1 - x0) * hot_gaas
f_hot = (hot_inp - hot_layer) / hot_layer

# Keating model; lengths in angstrom, force constants in N/m (rough values)
STRETCH_IN, STRETCH_GA = 35.0, 41.0
BEND_IN, BEND_GA = 5.5, 9.0
BOND_IN = 10 * A_INAS * np.sqrt(3) / 4
BOND_GA = 10 * A_GAAS * np.sqrt(3) / 4
CELLS = 3

# Zinc-blende network; integer site coordinates in quarters of the cell edge
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
sites = [tuple(int(v) for v in 4 * np.array(cell) + offset)
         for cell in itertools.product(range(CELLS), repeat=3)
         for offset in fcc]
site_index = {site: i for i, site in enumerate(sites)}
n_cat = len(sites)
bond_cation = np.repeat(np.arange(n_cat), 4)
bond_anion = np.array([
    site_index[tuple(int(v) for v in (np.array(site) + d - 1) % (4 * CELLS))]
    for site in sites for d in directions])
ideal = np.tile(directions / 4.0, (n_cat, 1))
pairs = []
for owner in (bond_cation, bond_anion):
    for atom in range(n_cat):
        members = np.flatnonzero(owner == atom)
        assert len(members) == 4
        pairs.extend(itertools.combinations(members, 2))
first, second = np.array(pairs).T


def bond_vectors(variables):
    shift = variables[1:].reshape(2 * n_cat, 3)
    return (variables[0] * ideal + shift[n_cat + bond_anion]
            - shift[bond_cation])


def keating(variables, is_indium):
    """Energy and gradient; variables = lattice constant, displacements."""
    r = bond_vectors(variables)
    indium_bond = is_indium[bond_cation]
    d = np.where(indium_bond, BOND_IN, BOND_GA)
    stretch = np.where(indium_bond, STRETCH_IN, STRETCH_GA)
    bend = np.where(indium_bond, BEND_IN, BEND_GA)
    length_term = np.sum(r * r, axis=1) - d**2
    c_bond = 3 * stretch / (8 * d**2)
    dd = d[first] * d[second]
    c_angle = 3 * (bend[first] + bend[second]) / (16 * dd)
    angle_term = np.sum(r[first] * r[second], axis=1) + dd / 3
    energy = np.sum(c_bond * length_term**2) + np.sum(c_angle * angle_term**2)
    g = (4 * c_bond * length_term)[:, None] * r
    weight = (2 * c_angle * angle_term)[:, None]
    np.add.at(g, first, weight * r[second])
    np.add.at(g, second, weight * r[first])
    force = np.zeros((2 * n_cat, 3))
    np.add.at(force, n_cat + bond_anion, g)
    np.add.at(force, bond_cation, -g)
    return energy, np.concatenate(([np.sum(g * ideal)], force.ravel()))


# Bulk modulus of pure GaAs: energy curvature against the analytic value
no_indium = np.zeros(n_cat, dtype=bool)
start = np.zeros(1 + 6 * n_cat)
a_ga, step = 10 * A_GAAS, 1e-3
energies = []
for a in (a_ga - step, a_ga, a_ga + step):
    start[0] = a
    energies.append(keating(start, no_indium)[0])
curvature = (energies[0] - 2 * energies[1] + energies[2]) / step**2
bulk_numeric = 10 * a_ga**2 * curvature / (9 * (CELLS * a_ga)**3)  # GPa
bulk_formula = 10 * (3 * STRETCH_GA + BEND_GA) / (3 * a_ga)        # GPa
assert abs(bulk_numeric / bulk_formula - 1) < 1e-4

# Gradient against a finite difference, for a distorted random alloy
rng = np.random.default_rng(7)
mixed = rng.random(n_cat) < 0.5
point = 0.05 * rng.standard_normal(1 + 6 * n_cat)
point[0] = 10 * A_INP
direction = rng.standard_normal(point.size)
direction /= np.linalg.norm(direction)
h = 1e-4
slope = (keating(point + h * direction, mixed)[0]
         - keating(point - h * direction, mixed)[0]) / (2 * h)
gradient = keating(point, mixed)[1]
assert abs(slope - gradient @ direction) < 1e-5 * np.linalg.norm(gradient)

# Relax random alloys and find the fraction that fits InP
counts, samples = (51, 57, 63), 5
fractions = np.array(counts) / n_cat
mean_a, spread_a = [], []
in_bonds, ga_bonds = [], []
for count in counts:
    relaxed = []
    for _ in range(samples):
        is_indium = np.zeros(n_cat, dtype=bool)
        is_indium[rng.permutation(n_cat)[:count]] = True
        start = np.zeros(1 + 6 * n_cat)
        start[0] = 10 * A_INP
        result = minimize(keating, start, args=(is_indium,), jac=True,
                          method="L-BFGS-B",
                          options={"maxiter": 3000, "maxfun": 10000,
                                   "ftol": 1e-14, "gtol": 1e-6})
        assert np.max(np.abs(keating(result.x, is_indium)[1])) < 1e-2
        relaxed.append(result.x[0] / 10)
        if count == 57:
            lengths = np.linalg.norm(bond_vectors(result.x), axis=1) / 10
            in_bonds.extend(lengths[is_indium[bond_cation]])
            ga_bonds.extend(lengths[~is_indium[bond_cation]])
    mean_a.append(np.mean(relaxed))
    spread_a.append(np.std(relaxed, ddof=1))
slope_a, intercept_a = np.polyfit(fractions, mean_a, 1)
x_relaxed = (A_INP - intercept_a) / slope_a
# Vegard's law is approximate and the force constants are rough:
# agreement is asked to a few hundredths in composition
assert abs(x_relaxed - x0) < 0.06
bond_in, bond_ga = np.mean(in_bonds), np.mean(ga_bonds)
natural_gap = (BOND_IN - BOND_GA) / 10
kept = (bond_in - bond_ga) / natural_gap
assert 0.5 < kept < 1.0

print(f"InAs lattice constant, input, 300 K: {A_INAS:.5f} nm")
print(f"GaAs lattice constant, input, 300 K: {A_GAAS:.5f} nm")
print(f"InP lattice constant, input, 300 K: {A_INP:.5f} nm")
print(f"a_InP - a_GaAs: {A_INP - A_GAAS:.5f} nm")
print(f"a_InAs - a_GaAs: {span:.5f} nm")
print(f"matched indium fraction x0: {x0:.4f} (no unit)")
print(f"matched gallium fraction 1-x0: {1 - x0:.4f} (no unit)")
print(f"Vegard lattice constant at x=0.53: {vegard(0.53):.6f} nm")
print(f"misfit at x=0.53: {misfit(0.53):.2e} (no unit)")
print(f"permitted misfit, chosen: {f_limit:.1e} (no unit)")
print(f"composition window, plus or minus: {window:.4f} (no unit)")
print(f"root for tension limit: x = {x_tension:.4f} (no unit)")
print(f"root for compression limit: x = {x_compression:.4f} (no unit)")
print(f"assumed error of each lattice constant: {a_error:.4f} nm")
print(f"worst error of x0, linear formula: {dx_linear:.4f} (no unit)")
print(f"worst error of x0, all corners: {dx_corners:.4f} (no unit)")
print(f"expansion coefficient InAs, rough: {K_INAS:.1e} 1/K")
print(f"expansion coefficient GaAs, rough: {K_GAAS:.1e} 1/K")
print(f"expansion coefficient InP, rough: {K_INP:.1e} 1/K")
print(f"expansion coefficient of alloy at x0: {k_alloy:.2e} 1/K")
print(f"room and growth temperature: {T_ROOM:.0f}, {T_GROWTH:.0f} K")
print(f"matched fraction at growth temperature: {x_hot:.4f} (no unit)")
print(f"thermal shift of x, direct match: {x_hot - x0:.4f} (no unit)")
print(f"thermal shift of x, linear formula: {dx_thermal:.4f} (no unit)")
print(f"misfit at growth temperature for x0: {f_hot:.2e} (no unit)")
print(f"Keating stretch In-As, Ga-As, rough: {STRETCH_IN}, {STRETCH_GA} N/m")
print(f"Keating bend In-As, Ga-As, rough: {BEND_IN}, {BEND_GA} N/m")
print(f"Keating GaAs bulk modulus, curvature: {bulk_numeric:.2f} GPa")
print(f"Keating GaAs bulk modulus, formula: {bulk_formula:.2f} GPa")
print(f"atoms per crystal: {2 * n_cat}; crystals per fraction: {samples}")
for x, a, s in zip(fractions, mean_a, spread_a):
    print(f"x={x:.4f}: relaxed a {a:.5f} nm, spread {s:.5f} nm, "
          f"Vegard {vegard(x):.5f} nm")
print(f"matched fraction, relaxed crystals: {x_relaxed:.3f} (no unit)")
print(f"its distance from x0: {x_relaxed - x0:+.3f} (no unit)")
print(f"bond In-As: pure {BOND_IN / 10:.4f} nm, in alloy {bond_in:.4f} nm")
print(f"bond Ga-As: pure {BOND_GA / 10:.4f} nm, in alloy {bond_ga:.4f} nm")
print(f"share of bond-length difference kept: {kept:.2f} (no unit)")
print("every check passed")
```

Printed output:

```
InAs lattice constant, input, 300 K: 0.60583 nm
GaAs lattice constant, input, 300 K: 0.56533 nm
InP lattice constant, input, 300 K: 0.58687 nm
a_InP - a_GaAs: 0.02154 nm
a_InAs - a_GaAs: 0.04050 nm
matched indium fraction x0: 0.5319 (no unit)
matched gallium fraction 1-x0: 0.4681 (no unit)
Vegard lattice constant at x=0.53: 0.586795 nm
misfit at x=0.53: 1.28e-04 (no unit)
permitted misfit, chosen: 1.0e-03 (no unit)
composition window, plus or minus: 0.0145 (no unit)
root for tension limit: x = 0.5174 (no unit)
root for compression limit: x = 0.5464 (no unit)
assumed error of each lattice constant: 0.0001 nm
worst error of x0, linear formula: 0.0049 (no unit)
worst error of x0, all corners: 0.0049 (no unit)
expansion coefficient InAs, rough: 4.5e-06 1/K
expansion coefficient GaAs, rough: 5.7e-06 1/K
expansion coefficient InP, rough: 4.6e-06 1/K
expansion coefficient of alloy at x0: 5.04e-06 1/K
room and growth temperature: 300, 900 K
matched fraction at growth temperature: 0.5280 (no unit)
thermal shift of x, direct match: -0.0039 (no unit)
thermal shift of x, linear formula: -0.0038 (no unit)
misfit at growth temperature for x0: -2.64e-04 (no unit)
Keating stretch In-As, Ga-As, rough: 35.0, 41.0 N/m
Keating bend In-As, Ga-As, rough: 5.5, 9.0 N/m
Keating GaAs bulk modulus, curvature: 77.83 GPa
Keating GaAs bulk modulus, formula: 77.83 GPa
atoms per crystal: 216; crystals per fraction: 5
x=0.4722: relaxed a 0.58323 nm, spread 0.00001 nm, Vegard 0.58445 nm
x=0.5278: relaxed a 0.58550 nm, spread 0.00000 nm, Vegard 0.58671 nm
x=0.5833: relaxed a 0.58776 nm, spread 0.00002 nm, Vegard 0.58896 nm
matched fraction, relaxed crystals: 0.561 (no unit)
its distance from x0: +0.030 (no unit)
bond In-As: pure 0.2623 nm, in alloy 0.2599 nm
bond Ga-As: pure 0.2448 nm, in alloy 0.2468 nm
share of bond-length difference kept: 0.75 (no unit)
every check passed
```
